\section*{Lines above threshold in a Gaussian basis: quadrature points or resonances?}

\section{A line that does not stay}

Twenty Gaussian functions of p symmetry are used to compute the absorption spectrum of a hydrogen atom in its ground state. Above the ionization threshold the calculation gives, among others, a line at 0.4123 hartree with oscillator strength 0.0882. If all Gaussian exponents are multiplied by 1.3, there is no line there: the nearest ones lie at 0.2798 and 0.5776 hartree. Yet a smooth average of the strength above threshold, defined below, is 0.07735 in the first basis and 0.07736 in the second, and its exact value is 0.07736. How can the lines be so unstable and their sum so accurate?

The belief to be examined is that such a line is a resonance: a quasi-bound state at that energy, whose strength measures the height of a peak in the cross section. There are good reasons to be tempted. The same diagonalization yields the 2p level correctly. The positive-energy eigenvectors are normalized like bound states, and their oscillator strengths come from the same formula. Moreover, a narrow resonance can appear in such a calculation as a line above threshold. The belief fails because the converse does not hold.

\section{What the matrix can and cannot contain}

Atomic units are used, with a fixed nucleus and no relativistic terms. For a p wave the reduced radial function $u(r)$, which is $r$ times the radial wave function, obeys $Hu=Eu$ with
\begin{equation}
H=T+V,\qquad T=-\frac12\frac{d^2}{dr^2}+\frac1{r^2},\qquad V=-\frac1r .
\end{equation}
The basis functions are $\chi_i\propto r^2e^{-a_ir^2}$, with exponents from 0.003 to 71.72 in steps of a factor 1.7. Diagonalization gives energies $E_k$ and functions $\phi_k$ with $\int\phi_k^2\,dr=1$. Every $\phi_k$ is a finite sum of Gaussians and therefore normalizable, whatever the true spectrum is. That a positive-energy eigenvector is localized says nothing about the atom.

The initial state is the exact 1s function $u_{1s}=2re^{-r}$, with energy $-1/2$. For light polarized along $z$ the angular integral is $1/\sqrt3$, so the dipole matrix element is $D_k/\sqrt3$ with $D_k=\int\phi_k\,r\,u_{1s}\,dr$. With $\omega_k=E_k+\frac12$,
\begin{equation}
f_k=2\omega_k\left(\frac{D_k}{\sqrt3}\right)^2=\frac23\,\omega_kD_k^2 .
\end{equation}
This is a pure number. The true continuum functions $u_E$ are instead normalized by $\int u_Eu_{E'}\,dr=\delta(E-E')$. With $M(E)=\int u_E\,r\,u_{1s}\,dr$ they give a density,
\begin{equation}
\rho(E)\equiv\frac{df}{dE}=\frac23\left(E+\frac12\right)M(E)^2 ,
\end{equation}
in units of inverse energy.

The cross section is proportional to the density. A field $F\cos\omega t$ perturbs the atom by $\frac F2z(e^{i\omega t}+e^{-i\omega t})$. The golden rule gives the rate $2\pi(F/2)^2M^2/3$. The absorbed power, $\omega$ times this rate, equals $\sigma$ times the intensity $cF^2/8\pi$. Hence
\begin{equation}
\sigma=\frac{8\pi}{cF^2}\,\omega\,\frac{\pi F^2}{2}\,\frac{M^2}{3}
=\frac{4\pi^2\omega M^2}{3c}=2\pi^2\alpha\,\rho(E),
\label{sigma}
\end{equation}
where $\alpha=1/c$ is the fine-structure constant and $\sigma$ is in squared bohr. In ordinary units, $\sigma$ is 4.0336 megabarn times $\rho$ in inverse hartree. An $f_k$ cannot be put in place of $\rho$: an energy is missing.

Nor is there a physical reason for a p-wave resonance here. The effective potential $1/r^2-1/r$ has its only stationary point at $r=2$, where it equals $-1/4$. Beyond that it rises towards zero from below, so no outer barrier can trap an electron of positive energy, and no second electron is present to hold back the energy.

\section{Why every positive line must move}

Multiply all exponents by $s$. The normalized functions become $s^{1/4}\chi_i(\sqrt s\,r)$. Substituting $x=\sqrt s\,r$ in the matrix elements leaves the overlaps unchanged, multiplies the elements of $T$ by $s$, since both its terms scale as an inverse length squared, and multiplies those of $V$ by $\sqrt s$. The scaled basis is thus equivalent to the old basis with the matrix
\begin{equation}
\mathbf H(s)=s\mathbf T+\sqrt s\,\mathbf V .
\end{equation}

Let $\mathbf c$ be a nondegenerate eigenvector, $\mathbf H\mathbf c=E\mathbf S\mathbf c$, with $\mathbf c^T\mathbf S\mathbf c=1$. Differentiating $E=\mathbf c^T\mathbf H\mathbf c$ gives
\begin{equation}
\frac{dE}{ds}=\mathbf c^T\frac{d\mathbf H}{ds}\mathbf c+2E\,\frac{d\mathbf c^T}{ds}\mathbf S\mathbf c
=\mathbf c^T\frac{d\mathbf H}{ds}\mathbf c .
\end{equation}
The second term vanishes because $\mathbf S$ is constant and the norm is fixed. Multiplying by $s$ gives $s\,\mathbf c^T\mathbf T\mathbf c+\frac12\sqrt s\,\mathbf c^T\mathbf V\mathbf c$. These are the kinetic and half the potential expectation values in the scaled basis, so
\begin{equation}
\frac{dE_k}{d\ln s}=\langle T\rangle+\frac12\langle V\rangle=E_k-\frac12\langle V\rangle ,
\label{speed}
\end{equation}
where $E_k=\langle T\rangle+\langle V\rangle$ was used.

Since $V$ is negative everywhere, the right side exceeds $E_k$. A line with $E_k>0$ cannot be stationary under scaling, in any basis of this kind, however large. The line at 0.4123 hartree has speed 0.5416 hartree per unit of $\ln s$. For the exact 2p state, $E=-1/8$ and $\langle V\rangle=-1/4$, and the speed is zero; the computed value is below $10^{-9}$ hartree in magnitude. The speed measures the failure of the virial theorem, which a bound state satisfies once it is converged.

This proof is for one electron in an attractive Coulomb field. For several electrons $V$ includes repulsion, but scaling all coordinates still gives $\langle T\rangle+\frac12\langle V\rangle$. A stationary level then has $E=-\langle T\rangle<0$, with energy counted from complete break-up. It can still lie above the first ionization threshold, so the proof does not exclude resonances there.

\section{Why the sums stay}

The static polarizability shows how moving lines can have a steady sum. Second-order perturbation theory gives it as $P=\sum_kf_k/\omega_k^2=\frac23\sum_kD_k^2/\omega_k$, with an integral over the continuum in the exact case. Set $A=H+\frac12$ and $b=r\,u_{1s}$, and let $x$ solve $Ax=b$. For any trial function $y$, replacing $b$ by $Ax$ and completing the square gives
\begin{equation}
J[y]=2\langle y|b\rangle-\langle y|A|y\rangle
=\langle x|A|x\rangle-\langle x-y|A|x-y\rangle .
\label{hyl}
\end{equation}
The lowest p level is $-1/8$, so $A$ is positive and $J[y]\le\langle x|A|x\rangle$. In the basis, $y=\sum_kc_k\phi_k$ gives $J=\sum_k(2c_kD_k-\omega_kc_k^2)$. Its maximum, at $c_k=D_k/\omega_k$, is $\sum_kD_k^2/\omega_k$. The basis value of $P$ therefore lies below the exact one, by an amount of second order in the error of $y$.

The function $x$ is localized, and it can be found explicitly. Differentiation gives
\begin{equation}
A\,r^ne^{-r}=\left[\left(1-\frac{n(n-1)}2\right)r^{n-2}+(n-1)r^{n-1}\right]e^{-r}.
\end{equation}
For $n=2$ the bracket is $r$; for $n=3$ it is $-2r+2r^2$. The combination $x=(2r^2+r^3)e^{-r}$ then gives $Ax=2r^2e^{-r}=b$. Hence
\begin{equation}
\langle x|b\rangle=\int_0^\infty(4r^4+2r^5)e^{-2r}\,dr
=4\cdot\frac{24}{32}+2\cdot\frac{120}{64}=\frac{27}{4},
\end{equation}
and $P=\frac23\cdot\frac{27}4=4.5$. The basis gives 4.500000. The Gaussians need only describe the compact function $x$, not waves that extend to infinity.

The same argument holds with $\frac12$ in $A$ replaced by any $a>\frac18$, so each sum $\sum_kD_k^2/(E_k+a)$ converges as the basis becomes able to represent the corresponding response. Combinations of the functions $1/(E+a)$ approximate any continuous function that vanishes at high energy. Since $\sum_kD_k^2\le\langle b|b\rangle$, the error of that approximation stays controlled in the sum. Smooth averages converge; the position of a single line need not.

The average quoted at the start uses $g(E)=[E/(E+\frac12)]^2$ above threshold and zero below. Since $f_k=\frac23\omega_kD_k^2$, the function that multiplies $D_k^2$ is $\frac23\omega g$; it grows at high energy instead of vanishing, so the argument just given does not cover it, and its convergence was tested numerically. For $s=1$, 1.3 and 1.5 the sums $\sum f_kg(E_k)$ agree with the exact integral to about one part in $10^4$, while the lines move by a large fraction of their energies.

\section{The missing energy is the spacing}

A quadrature replaces $\int\rho g\,dE$ by $\sum_kw_k\rho(E_k)g(E_k)$. Comparison with $\sum_kf_kg(E_k)$ identifies the weight,
\begin{equation}
f_k=w_k\,\rho(E_k).
\label{weight}
\end{equation}
To find $w_k$ without knowing $\rho$, suppose that $E_k$ and $f_k$ are values at integer $k$ of smooth functions $E(k)$ and $f(k)$. If the summand changes little from one integer to the next and is small at the ends, the sum is close to an integral over $k$:
\begin{equation}
\sum_kf_kg(E_k)\approx\int f(k)\,g(E(k))\,dk
=\int\frac{f}{dE/dk}\,g\,dE .
\end{equation}
This must agree with $\int\rho g\,dE$ for every $g$ that is smooth on the scale of the spacing. With $f/(dE/dk)$ itself smooth on that scale, it follows that
\begin{equation}
w_k\approx\frac{dE}{dk},\qquad
\rho(E_k)\approx\frac{f_k}{dE/dk}.
\label{rule}
\end{equation}
The derivative is taken along the list of levels in one fixed basis. It is not the speed in (\ref{speed}), which follows one level as the basis changes. The word quadrature is used here in this approximate sense; no exactness for polynomials is claimed.

The argument does not depend on the 1s state. For any localized source $b$ that the basis handles equally well, $\langle\phi_k|b\rangle^2\approx w_k\langle u_E|b\rangle^2$ at $E=E_k$, with the same $w_k$. Applying this to $b_1+b_2$ and $b_1-b_2$ and subtracting gives
\begin{equation}
\langle\phi_k|b_1\rangle\langle\phi_k|b_2\rangle\approx
w_k\langle u_E|b_1\rangle\langle u_E|b_2\rangle .
\end{equation}
Thus, as far as localized sources can tell, $\phi_k\approx\sqrt{w_k}\,u_E$ up to a sign. The line is a sample of the ordinary continuum wave, cut off at large distance and renormalized.

A free s wave in a sphere of radius $R$ shows the rule at work. There $\phi_n=\sqrt{2/R}\,\sin\kappa r$, with $\kappa=n\pi/R$. In the continuum let $u_E=B\sin\kappa r$. Since $\int_0^\infty\sin\kappa r\sin\kappa'r\,dr=\frac\pi2\delta(\kappa-\kappa')$ and $\delta(\kappa-\kappa')=\kappa\,\delta(E-E')$, the normalization requires $B^2=2/(\pi\kappa)$. The squared ratio of the two functions is
\begin{equation}
\frac{2/R}{2/(\pi\kappa)}=\frac{\pi\kappa}{R}
=\frac{d}{dn}\,\frac12\left(\frac{n\pi}{R}\right)^2 ,
\end{equation}
which is the level spacing. As $R$ grows, each line weakens in proportion to the spacing, while the density stays fixed.

\section{From a line to a cross section}

For the hydrogen lines, $dE/dk$ is obtained by interpolating $\ln\omega_k$ smoothly in $k$ and using $dE/dk=\omega\,d\ln\omega/dk$. The weight $w_k=(D_k/M)^2$ is found separately from exact Coulomb functions. Energies and weights below are in hartree, cross sections in megabarn.

\begin{center}
\begin{tabular}{cccccc}
$E_k$ & $f_k$ & $w_k$ & $dE/dk$ & $\sigma$ by (\ref{rule}) & exact $\sigma$\\
0.1915 & 0.1038 & 0.1598 & 0.1598 & 2.618 & 2.618\\
0.4123 & 0.0882 & 0.2944 & 0.2943 & 1.209 & 1.208\\
0.8134 & 0.0558 & 0.5295 & 0.5294 & 0.425 & 0.425
\end{tabular}
\end{center}

For the middle line,
\begin{equation}
\rho\approx\frac{0.08818}{0.2943}=0.2996\ \text{hartree}^{-1},\qquad
\sigma\approx4.0336\times\frac{0.08818}{0.2943}=1.209\ \text{megabarn}.
\end{equation}
Over these three lines the spacing differs from the weight by at most about 0.02 percent of the weight. Replacing the initial 1s state by 2s changes the weight by at most about 0.01 percent. The strengths also give a wrong impression of the shape: from the first line to the third, $f_k$ falls by a factor 1.9 and the cross section by a factor 6.2, because the spacing grows.

The error becomes visible when the lines are broadened to make a spectrum. A Lorentzian of full width $\Gamma$ and area $f_k$ has height $2f_k/(\pi\Gamma)$. Relative to the true density $f_k/w_k$, this is
\begin{equation}
\frac{2f_k}{\pi\Gamma}\,\frac{w_k}{f_k}=\frac{2w_k}{\pi\Gamma}.
\end{equation}
For $\Gamma=0.01$ hartree and $w_k=0.2944$ hartree the ratio is 18.7. The broadened spectrum of all lines indeed has 22.7 megabarn at 0.4123 hartree, where the exact value is 1.21. Midway to the next line, at 0.6128 hartree, it has 0.037 megabarn instead of 0.686. Both the peak and the gap are artificial. Halving $\Gamma$ would nearly double the peak, which shows that its height was put in by hand.

\section{What a true resonance does}

A line above threshold can represent a resonance. Consider a p wave in the model potential $V=\frac12r^2e^{-0.075r^2}$, which forms a well near the origin with a barrier around it. Direct integration of the radial equation, with the source $r^2e^{-r^2/2}$, normalized, gives a peak in the spectral density at 2.1048 hartree with full width 0.0082 hartree.

The Gaussian basis was then scaled in 41 steps from $s=1$ to $s=1.7$. The median distance from 2.1048 hartree to the nearest line was 0.0040 hartree. For a free particle in the same bases it was 0.2765 hartree. One line thus stays close to the resonance in at least half of the scan, while the free-particle lines sweep through.

The scaling argument shows what permits this. In the fixed basis a general potential becomes $V(r/\sqrt s)$, whose derivative with respect to $\ln s$ at $s=1$ is $-\frac12rV'$. Therefore
\begin{equation}
\frac{dE_k}{d\ln s}=\langle T\rangle-\frac12\langle rV'\rangle .
\end{equation}
For $V=-1/r$ this reduces to (\ref{speed}). In the well, $V'$ is positive and the two terms can cancel. A state trapped there is nearly a normalizable eigenfunction. Once the basis describes it well, scaling changes its energy little, except where a background line comes close and mixes with it.

Even this line is not a point on a cross-section curve. Its strength is an area. Within 0.25 hartree of the resonance the exact strength of the source is 0.8804, and the median of the summed line strengths over the scan is 0.8809. The width, far smaller than the free-particle spacing, is not contained in that number; here it came from the direct integration. Nor can (\ref{rule}) be used across such a peak, because the density is not smooth on the scale of the spacing.

\section{Reading the list of lines}

The first question about a line above threshold is whether it stays when the basis is changed over a range large enough to move a background line by a full spacing. If it moves steadily through that range, it is a sample of the continuum, and its strength must be divided by the level spacing before it is compared with a cross section. If it stays, a resonance is a reasonable hypothesis, to be confirmed by a calculation that yields a width. A resonance broader than the spacing need not produce a stationary line at all: its density may be smooth enough for the lines to pass through it as they pass through any continuum.

The division by the spacing has conditions of its own. The basis must represent the wave wherever the initial state is appreciable, and the levels must form one smooth sequence. With several open channels the sequences interleave, and neighbouring levels may belong to different channels; the plain difference of adjacent energies is then not the weight. The lowest and highest lines of a finite basis also need care, because the derivative along the list is least certain there.

For hydrogen these conditions are met at the three energies in the table, as the numerical check confirms. The line at 0.4123 hartree marks no special energy of the atom. It is where this basis happens to sample a smooth curve, and its strength of 0.0882 is the value of that curve, 0.2996 per hartree, times the 0.2944 hartree for which the sample stands.

\section*{What the check program prints}
The listing is left out here. The program's output:
\begin{verbatim}
p Gaussians: 20, exponents 0.0030 to 71.72 bohr^-2
2p energy -0.125000 hartree, dE/dln s = -7.0e-10 hartree
exact continuum integral of (df/dE)(E/(E+0.5))^2: 0.07736
s=1.0: sum 0.07735; lines (hartree) 0.1915 0.4123 0.8134
s=1.3: sum 0.07736; lines (hartree) 0.1177 0.2798 0.5776 1.1126
s=1.5: sum 0.07736; lines (hartree) 0.1490 0.3407 0.6904 1.3154
sum of f: 1.00000; static polarizability: 4.500000 bohr^3
cross section per unit df/dE: 4.0336 megabarn hartree
E, dE/dln s, w(1s), w(2s), dE/dk in hartree; f; sigma in megabarn
     E  dE/dlns       f   w(1s)   w(2s)   dE/dk  sig_rec  sig_exact
0.1915   0.2869 0.10376  0.1598  0.1598  0.1598   2.6183   2.6184
0.4123   0.5416 0.08818  0.2944  0.2944  0.2943   1.2086   1.2084
0.8134   0.9856 0.05580  0.5295  0.5294  0.5294   0.4252   0.4251
largest relative difference w(2s) against w(1s): 0.0001
largest relative difference dE/dk against w(1s): 0.0002
artificial full width at half maximum: 0.010 hartree
on the line, E=0.4123 hartree: broadened 22.682, exact 1.208 megabarn
in the gap, E=0.6128 hartree: broadened 0.037, exact 0.686 megabarn
barrier model: v=0.5, lambda=0.075 (atomic units)
resonance from direct integration: 2.1048 hartree, width 0.0082 hartree
median distance of nearest line, barrier: 0.00401 hartree
median distance of nearest line, free particle: 0.27650 hartree
strength within 0.25 hartree: exact 0.8804, median of lines 0.8809
all tests passed
\end{verbatim}
